**Two-colour pyrometry: the inverse-temperature error in the Wien limit**

The program tests 1/T − 1/Tr = (Λ/c2) ln[(ε1/ε2)/K], with Λ = λ1λ2/(λ2 − λ1). Here T is the true temperature, Tr the indicated one, ε1 and ε2 are the emissivities at λ1 < λ2, K is the emissivity ratio assumed by the instrument, and c2 = hc/k. It finds Tr by root search on the Planck radiance ratio and asserts agreement with the formula for 200 random cases deep in the Wien regime; the largest difference in inverse temperature, multiplied by T, is 5.0e-12. Further assertions cover the sign of the error, the bound for a finite reading with Wien's curve in the instrument, the link to one-colour readings, the amplification of setting errors and the leading Planck correction. For a tungsten film at 1300 K with rough emissivities 0.42 at 800 nm and 0.38 at 1000 nm, a grey instrument reads 1348.8 K, which is 48.8 K too high. The output also sizes neglected effects: 0.0036 K from Planck's law, 2.11 K from uncalibrated 40 nm bands, 3.75 K from a ±20 K uneven field, and 13.22 K from a stray lamp fraction of 1e-5.

## Program and output

```python
"""
Result under test: a two-colour (ratio) pyrometer in the Wien limit obeys
    1/T - 1/Tr = (Lam/c2) * ln[(e1/e2)/K],  Lam = l1*l2/(l2 - l1)
T  true temperature (K)        Tr indicated ratio temperature (K)
l1 < l2 wavelengths (nm)       e1, e2 true emissivities at l1, l2
K  emissivity ratio assumed by the instrument (1 for a grey surface)
c2 = h*c/k, second radiation constant (nm K)
Indicated temperatures are found by numerical root search on the radiance
ratio, mostly with the full Planck law, and compared with the formula.
"""
import numpy as np
from scipy.constants import h, c, k
from scipy.optimize import brentq

c2 = h * c / k * 1e9  # nm K


def planck(lam, T):
    """Black-body spectral radiance, W m^-2 sr^-1 nm^-1, lam in nm."""
    m = lam * 1e-9
    return 2 * h * c**2 / m**5 / np.expm1(h * c / (m * k * T)) * 1e-9


def wien(lam, T):
    """Wien's approximation to the same radiance."""
    m = lam * 1e-9
    return 2 * h * c**2 / m**5 * np.exp(-h * c / (m * k * T)) * 1e-9


def solve_T(function):
    return brentq(function, 60.0, 1e5, xtol=1e-11, rtol=1e-14)


def ratio_temperature(ratio, l1, l2, setting=1.0, law=planck):
    """Temperature at which the instrument's model gives the ratio."""
    return solve_T(lambda t: np.log(setting * law(l1, t) / law(l2, t))
                   - np.log(ratio))


def one_colour_temperature(signal, lam, assumed_emissivity=1.0):
    return solve_T(lambda t: np.log(assumed_emissivity * planck(lam, t))
                   - np.log(signal))


def inverse_error(l1, l2, emissivity_ratio, setting=1.0):
    """Derived formula for 1/T - 1/Tr, in 1/K."""
    return l1 * l2 / (l2 - l1) * np.log(emissivity_ratio / setting) / c2


# General test: random instruments and surfaces deep in the Wien regime
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(200):
    a1 = rng.uniform(500, 1500)
    a2 = a1 * rng.uniform(1.2, 2.0)
    temp = c2 / (a2 * rng.uniform(25, 35))
    q = np.exp(rng.uniform(-0.5, 0.5))
    setting = rng.uniform(0.95, 1.05)
    found = ratio_temperature(q * planck(a1, temp) / planck(a2, temp),
                              a1, a2, setting)
    difference = abs((1 / temp - 1 / found)
                     - inverse_error(a1, a2, q, setting)) * temp
    worst = max(worst, difference)
assert worst < 1e-7  # remaining difference is the Planck correction

# Worked example: tungsten film, rough typical emissivities
l1, l2, e1, e2, T = 800.0, 1000.0, 0.42, 0.38, 1300.0
q = e1 / e2
Lam = l1 * l2 / (l2 - l1)
x1, x2 = c2 / (l1 * T), c2 / (l2 * T)
s1, s2 = e1 * planck(l1, T), e2 * planck(l2, T)
a = inverse_error(l1, l2, q)
Tr_formula = 1 / (1 / T - a)
Tr_planck = ratio_temperature(s1 / s2, l1, l2)
Tr_wien = ratio_temperature(q * wien(l1, T) / wien(l2, T), l1, l2, law=wien)
assert abs(Tr_wien - Tr_formula) < 1e-7
assert abs(Tr_planck - Tr_formula) < 0.05
assert Tr_planck > T
assert ratio_temperature(planck(l1, T) / planck(l2, T) / q, l1, l2) < T
assert abs((Tr_wien - T) - a * T**2 / (1 - a * T)) < 1e-7

# Same inverse-temperature error at different true temperatures
temps = [700.0, 1000.0, 1300.0]
errors = []
for t in temps:
    found = ratio_temperature(q * planck(l1, t) / planck(l2, t), l1, l2)
    errors.append(1 / t - 1 / found)
assert np.ptp(errors) < 1e-3 * a

# With Wien's curve, a finite indicated temperature needs a*T < 1
ceiling = wien(l1, 1e13) / wien(l2, 1e13)
limit_log = c2 / (Lam * T)
base = wien(l1, T) / wien(l2, T)
assert base * np.exp(0.999 * limit_log) < ceiling
assert base * np.exp(1.001 * limit_log) > ceiling

# One-colour radiance temperatures and their combination
T1 = one_colour_temperature(s1, l1)
T2 = one_colour_temperature(s2, l2)
for lam, emis, radiance_T in ((l1, e1, T1), (l2, e2, T2)):
    assert abs(1 / radiance_T - 1 / T + lam * np.log(emis) / c2) < 1e-8
Tr_combined = (l2 - l1) / (l2 / T1 - l1 / T2)
assert abs(Tr_combined - Tr_planck) < 0.05

# Correct setting, a one-percent setting error, and a common factor
T_corrected = ratio_temperature(s1 / s2, l1, l2, q)
assert abs(T_corrected - T) < 1e-6
T_ratio_1pc = ratio_temperature(s1 / s2, l1, l2, 1.01 * q)
T_single_1pc = one_colour_temperature(s1, l1, 1.01 * e1)
amplification = (1 / T_ratio_1pc - 1 / T) / (1 / T_single_1pc - 1 / T)
assert abs(amplification - l2 / (l2 - l1)) < 2e-3
assert abs(ratio_temperature((0.5 * s1) / (0.5 * s2), l1, l2)
           - Tr_planck) < 1e-7

# Planck correction to the slope of the logarithmic ratio against 1/T
u = 1 / T
du = 1e-3 * u


def log_ratio(inverse_T):
    return np.log(planck(l1, 1 / inverse_T) / planck(l2, 1 / inverse_T))


slope = (log_ratio(u + du) - log_ratio(u - du)) / (2 * du)
slope_change = slope / (-c2 / Lam) - 1
slope_change_formula = Lam * (np.exp(-x1) / l1 - np.exp(-x2) / l2)
assert abs(slope_change / slope_change_formula - 1) < 1e-3
T_hot = 3000.0
Tr_hot = ratio_temperature(q * planck(l1, T_hot) / planck(l2, T_hot), l1, l2)
Tr_hot_formula = 1 / (1 / T_hot - a)
assert abs(Tr_hot - Tr_hot_formula) > 100 * abs(Tr_planck - Tr_formula)

# Finite bandwidth: flat bands, emissivity linear in wavelength
width = 40.0


def band(centre, t, surface, order=12):
    nodes, weights = np.polynomial.legendre.leggauss(order)
    lam = centre + 0.5 * width * nodes
    emis = e1 + (e2 - e1) * (lam - l1) / (l2 - l1) if surface else 1.0
    return 0.5 * np.sum(weights * emis * planck(lam, t))


band_ratio = band(l1, T, True) / band(l2, T, True)
fine_ratio = band(l1, T, True, 24) / band(l2, T, True, 24)
assert abs(band_ratio / fine_ratio - 1) < 1e-11
Tr_band = ratio_temperature(band_ratio, l1, l2)
Tr_band_cal = solve_T(lambda t: np.log(band(l1, t, False)
                                       / band(l2, t, False))
                      - np.log(band_ratio)) if False else brentq(
    lambda t: np.log(band(l1, t, False) / band(l2, t, False))
    - np.log(band_ratio), 500.0, 5000.0, xtol=1e-10)
assert abs(Tr_band_cal - Tr_planck) < abs(Tr_band - Tr_planck)

# Non-uniform field of view: equal areas at T - 20 K and T + 20 K
spread = 20.0
mix1 = e1 * (planck(l1, T - spread) + planck(l1, T + spread)) / 2
mix2 = e2 * (planck(l2, T - spread) + planck(l2, T + spread)) / 2
Tr_mixed = ratio_temperature(mix1 / mix2, l1, l2)
assert Tr_mixed > Tr_planck

# Emissivity at the longer wavelength lower by 0.01
e2_low = e2 - 0.01
Tr_emis = ratio_temperature(s1 / (e2_low * planck(l2, T)), l1, l2)

# Reflected light of black heating lamps, for two stray fractions
T_lamp = 3000.0
lamp1 = planck(l1, T_lamp) / planck(l1, T)
lamp2 = planck(l2, T_lamp) / planck(l2, T)
stray_results = []
for f in (1e-6, 1e-5):
    total1 = s1 + (1 - e1) * f * planck(l1, T_lamp)
    total2 = s2 + (1 - e2) * f * planck(l2, T_lamp)
    found = ratio_temperature(total1 / total2, l1, l2)
    eff1 = e1 + (1 - e1) * f * lamp1
    eff2 = e2 + (1 - e2) * f * lamp2
    predicted = 1 / (1 / T - inverse_error(l1, l2, eff1 / eff2))
    assert abs(found - predicted) < 0.05
    stray_results.append((f, eff1, eff2, found - Tr_planck))

print(f"second radiation constant c2: {c2:.6e} nm K")
print(f"wavelengths: {l1:.0f} and {l2:.0f} nm")
print(f"rough emissivities of tungsten: {e1:.2f} and {e2:.2f}")
print(f"true temperature: {T:.0f} K")
print(f"wavelength product over difference: {Lam:.0f} nm")
print(f"x = c2/(lambda T): {x1:.3f} and {x2:.3f}")
print(f"exp(-x): {np.exp(-x1):.2e} and {np.exp(-x2):.2e}")
print(f"signal at l1: {s1:.4e} W m^-2 sr^-1 nm^-1")
print(f"signal at l2: {s2:.4e} W m^-2 sr^-1 nm^-1")
print(f"signal ratio: {s1 / s2:.5f}")
print(f"emissivity ratio: {q:.5f}, its logarithm: {np.log(q):.5f}")
print(f"true inverse temperature: {1e6 / T:.3f} 1e-6/K")
print(f"inverse-temperature error, formula: {a * 1e6:.3f} 1e-6/K")
print(f"same from Planck root search: {(1/T - 1/Tr_planck)*1e6:.3f} 1e-6/K")
print(f"indicated temperature, formula: {Tr_formula:.3f} K")
print(f"indicated temperature, Planck: {Tr_planck:.3f} K")
print(f"temperature error, formula: {Tr_formula - T:.2f} K")
print(f"first-order estimate of it: {a * T**2:.2f} K")
for t, err in zip(temps, errors):
    print(f"inverse error found at {t:.0f} K: {err * 1e6:.3f} 1e-6/K")
print(f"largest emissivity ratio with finite Tr (Wien): {np.exp(limit_log):.2f}")
print(f"radiance temperatures: {T1:.2f} K and {T2:.2f} K")
print(f"ratio temperature from these two: {Tr_combined:.2f} K")
print(f"reading with correct ratio setting: {T_corrected:.3f} K")
print(f"shift, ratio setting 1 % high: {T_ratio_1pc - T:.2f} K")
print(f"shift, one-colour emissivity 1 % high: {T_single_1pc - T:.2f} K")
print(f"amplification in inverse temperature: {amplification:.3f}")
print(f"worst scaled misfit, 200 random cases: {worst:.1e}")
print("Neglected effects (shift of indicated temperature):")
print(f"relative Planck slope change: {slope_change:.2e}")
print(f"Planck correction at {T:.0f} K: {Tr_planck - Tr_formula:.4f} K")
print(f"at {T_hot:.0f} K: formula {Tr_hot_formula:.1f} K, "
      f"Planck {Tr_hot:.1f} K")
print(f"{width:.0f} nm bands, uncalibrated: {Tr_band - Tr_planck:.2f} K")
print(f"{width:.0f} nm bands, calibrated: {Tr_band_cal - Tr_planck:.2f} K")
print(f"half field +{spread:.0f} K, half -{spread:.0f} K: "
      f"{Tr_mixed - Tr_planck:.2f} K")
print(f"emissivity at l2 {e2_low:.2f}, not {e2:.2f}: "
      f"{Tr_emis - Tr_planck:.2f} K")
print(f"lamp temperature: {T_lamp:.0f} K")
print(f"lamp/film black radiance ratios: {lamp1:.0f} and {lamp2:.0f}")
for f, eff1, eff2, shift in stray_results:
    print(f"stray {f:.0e}: eff. emissivities {eff1:.4f}, {eff2:.4f}; "
          f"{shift:.2f} K")
print("no test failed")
```

Printed output:

```
second radiation constant c2: 1.438777e+07 nm K
wavelengths: 800 and 1000 nm
rough emissivities of tungsten: 0.42 and 0.38
true temperature: 1300 K
wavelength product over difference: 4000 nm
x = c2/(lambda T): 13.834 and 11.068
exp(-x): 9.81e-07 and 1.56e-05
signal at l1: 1.4981e-01 W m^-2 sr^-1 nm^-1
signal at l2: 7.0657e-01 W m^-2 sr^-1 nm^-1
signal ratio: 0.21202
emissivity ratio: 1.10526, its logarithm: 0.10008
true inverse temperature: 769.231 1e-6/K
inverse-temperature error, formula: 27.825 1e-6/K
same from Planck root search: 27.827 1e-6/K
indicated temperature, formula: 1348.788 K
indicated temperature, Planck: 1348.792 K
temperature error, formula: 48.79 K
first-order estimate of it: 47.02 K
inverse error found at 700 K: 27.825 1e-6/K
inverse error found at 1000 K: 27.825 1e-6/K
inverse error found at 1300 K: 27.827 1e-6/K
largest emissivity ratio with finite Tr (Wien): 15.91
radiance temperatures: 1223.29 K and 1195.49 K
ratio temperature from these two: 1348.78 K
reading with correct ratio setting: 1300.000 K
shift, ratio setting 1 % high: -4.66 K
shift, one-colour emissivity 1 % high: -0.93 K
amplification in inverse temperature: 5.000
worst scaled misfit, 200 random cases: 5.0e-12
Neglected effects (shift of indicated temperature):
relative Planck slope change: -5.75e-05
Planck correction at 1300 K: 0.0036 K
at 3000 K: formula 3273.2 K, Planck 3280.9 K
40 nm bands, uncalibrated: 2.11 K
40 nm bands, calibrated: 0.13 K
half field +20 K, half -20 K: 3.75 K
emissivity at l2 0.37, not 0.38: 13.63 K
lamp temperature: 3000 K
lamp/film black radiance ratios: 2545 and 534
stray 1e-06: eff. emissivities 0.4215, 0.3803; 1.34 K
stray 1e-05: eff. emissivities 0.4348, 0.3833; 13.22 K
no test failed
```
